HOW A SINGLE-GATE FILM RESPONDS WHEN ITS GEOMETRY OR BIAS IS CHANGED

The question

A thin semiconductor film has a gate on its front face, behind an insulator. Source and drain close its two ends, and no electric flux crosses its back face. The drain pulls on the potential at the middle of the back face. What happens to this pull, in sign and in size, when

1. the drain voltage is raised,
2. the gate is shortened,
3. the insulator permittivity is doubled,
4. gate length and film thickness shrink while the insulator stays as it is,
5. the back face is held at a fixed potential instead of passing zero flux,
6. changes 2 and 3 are made together?

Each answer comes first by reasoning from one formula and then by calculation.

The model

Let x run along the film from the source at −L/2 to the drain at +L/2, and let y run from the gate at 0 to the back face at h. The premises are these.

• The problem is two-dimensional, and the charge in the film is neglected. The potential φ then obeys Laplace's equation.
• An insulator of thickness tᵢ and permittivity εᵢ is replaced by a semiconductor layer of thickness (εₛ/εᵢ)tᵢ. For a given normal displacement field, both drop the same voltage. With a film of thickness tₛ, the extended body has height h = tₛ + (εₛ/εᵢ)tᵢ.
• Source and drain are equipotential over the full height h.
• V_S, V_D and V_G are the electrostatic potentials on the edges of this body, so work-function offsets are already contained in them.

Laplace's equation is linear. The potential at any point is therefore a weighted sum of V_S, V_D and V_G. The weights add up to one, because equal potentials on all edges give that same potential everywhere inside.

The back face acts as a mirror. Reflect the film at y = h and the result is a rectangle of length L and height H, twice the height h, with a gate along both long edges. Its potential is even about y = h, so its normal derivative vanishes there, as the zero-flux condition demands. The middle of the film's back face is the centre of this double-gate rectangle.

The formula for the drain weight

The rectangle is mapped to the upper half of a complex w plane. With z = x + iy, the Schwarz-Christoffel formula for corners at w = ±1 and w = ±1/k, where 0 < k < 1, reads

dz/dw = C / √[(1 − w²)(1 − k²w²)].

Its integral is z = C F(arcsin w, k). Here F(θ, k) is the integral of 1/√(1 − k² sin²t) from t = 0 to θ, and K(k) = F(π/2, k). The argument k is the modulus, and k′ = √(1 − k²).

The corner w = 1 must lie at z = L/2, which gives C = (L/2)/K(k). The corner w = 1/k lies at C[K(k) + iK(k′)] and must equal L/2 + iH. Hence

z = (L/2) F(arcsin w, k)/K(k), with K(k′)/K(k) = 2H/L = 4h/L.

The front gate becomes the interval from −1 to 1, and the drain becomes the interval from 1 to 1/k.

Symmetry locates the centre. Left-right reflection of the rectangle becomes w → −w*, where the star is complex conjugation, and this leaves the imaginary axis fixed. Up-down reflection becomes w → 1/(kw*), which swaps the corners 1 and 1/k and leaves the circle |w| = 1/√k fixed. The centre lies on both, so it is w = i/√k.

In a half plane, the weight of a boundary interval is the angle it subtends at the point, divided by π. At w = iv, the drain weight is

(1/π)[arctan(1/(kv)) − arctan(1/v)].

At v = 1/√k, since arctan(1/√k) = π/2 − arctan √k, this becomes

s = 1/2 − (2/π) arctan √k.

By symmetry the source has the same weight s, and the gate has the remainder g:

φ_back = s V_S + s V_D + g V_G, with g = 1 − s − s.

The derivative of the drain weight with respect to v has the sign of 1 − kv². The weight therefore rises up to v = 1/√k and falls beyond it. On the mid-channel line x = 0, the back face is the place where the drain pulls hardest.

A rule for quick prediction

For L much larger than H, k′ tends to zero. Then K(k′) tends to π/2, K(k) approaches ln(4/k′), and s approaches k′²/(4π). The condition on k gives k′ ≈ 4 exp(−πL/(4H)), so that

s ≈ (4/π) exp(−πL/(2H)) = (4/π) exp(−a), with a = πL/(4h).

Separation of variables shows how far this rule can be trusted. Set the drain to 1 and the other potentials to 0. The modes sin[(2n+1)πy/(2h)] vanish at the gate and carry no flux through the back face. A drain edge at potential 1 has the coefficients 4/[(2n+1)π] in these modes. At mid-channel each mode has decayed to 1/[2 cosh((2n+1)a)] of its value at the drain, and at the back face its sine equals (−1)ⁿ. The sum is

s = (2/π) Σ (−1)ⁿ / [(2n+1) cosh((2n+1)a)], n = 0, 1, 2, …

The terms alternate in sign and shrink, so s lies below the first term, which in turn lies below (4/π) exp(−a). Expanding in exp(−a) gives

s = (4/π) exp(−a) [1 − (4/3) exp(−2a) + …].

The rule thus overestimates s, and the leading relative error falls as exp(−2a).

Two consequences guide the reasoning below. First, s depends on L and h through L/h alone. Second, a small change obeys

ds/s ≈ −a (dL/L − dh/h).

A longer gate weakens the drain, and a taller body strengthens it. The relative response is a times the relative change in L/h. For a finite change from a to a_new, the rule predicts that s is multiplied by exp(a − a_new).

The reference film

Take a model film with L = 30 nm, tₛ = 5 nm and tᵢ = 1 nm. The permittivity ratio εₛ/εᵢ is assumed to be 3. The extended body has h = 8.0 nm, and the exponent is a = 2.95.

The condition K(k′)/K(k) = 4h/L gives k = 0.6556, and from it s = 0.0667. Each volt on the drain moves the middle of the back face by 66.7 mV. The gate weight is g = 0.867. The quick rule gives 67.0 mV per volt for the drain.

Change 1: the drain voltage is raised by 0.5 V

Reasoning. The weight s contains lengths and permittivities but no voltages, so it stays the same. The potential at the middle of the back face rises in proportion to the drain voltage, and the electron energy there falls. To restore the potential, the gate voltage must go down. Since the gate weight is below one, the gate must move by more than the potential did.

Calculation. The potential rises by s ΔV_D = 33.4 mV. Restoring it requires g ΔV_G = −s ΔV_D, which lowers the gate voltage by

s ΔV_D/g = 38.5 mV.

Change 2: the gate is shortened to 24 nm

Reasoning. The height h stays fixed and L/h falls, so the drain pulls harder. The response is amplified by the exponent: L falls by 20 percent, and a falls from 2.95 to 2.36. The predicted factor is exp(a − a_new) = 1.80.

Calculation. Solving for k again gives s = 0.119, a factor of 1.79 above the reference. The drain now moves the back face by 119 mV per volt. The predicted factor is slightly high because the rule overestimates s more strongly at the smaller a.

The gate loses on both sides, since source and drain gain equally. Its weight falls from 0.867 to 0.762.

Change 3: the insulator permittivity is doubled

Reasoning. The film and the insulator keep their thicknesses, but the equivalent semiconductor layer becomes half as thick. This lowers h from 8.0 nm to 6.5 nm, raises L/h and weakens the drain. The exponent rises to 3.62, and the predicted factor is 0.507.

Calculation. The map gives s = 0.0339, or 33.9 mV per volt. The factor relative to the reference is 0.508.

The formula contains h and not its parts. Thinning the film by 1.5 nm, with the original insulator, would therefore give the same s at the back face.

Change 4: length and film shrink, the insulator does not

Reasoning. Let L fall to 24 nm and let tₛ fall by the same factor, to 4.0 nm. If the insulator thickness followed as well, L/h and s would not change. With the insulator kept, h falls by 12.5 percent, which is less than the 20 percent by which L falls. The ratio L/h drops, so the drain pulls harder. The thinner film cancels part of the harm done by the shorter gate, and the increase must be smaller than for the shorter gate alone. The predicted factor is 1.29.

Calculation. The map gives s = 0.0857, or 85.7 mV per volt, and a factor of 1.28. Returning to the reference value at unchanged permittivity takes an insulator of 0.80 nm.

Change 5: the back face is held at a fixed potential

Reasoning. Return to the reference dimensions and hold the back face at V_G. The mirror is gone. The body is now itself a double-gate rectangle, with height h where the mirrored film had H. At the back face the drain weight is zero, because the potential there is imposed. A fair comparison uses the point on the mid-channel line where the drain pulls hardest. By the result for the line x = 0, this is now the centre of the new rectangle, at half height.

Halving the height doubles the exponent. The new weight is approximately (4/π) exp(−2a), which can be written through the old weight s as (π/4)s². A small weight is squared, so the drain loses most of its pull. The predicted factor is exp(−a) = 0.0526.

Calculation. The condition is now K(k′)/K(k) = 2h/L. It gives a drain weight of 0.00352, or 3.52 mV per volt, and a factor of 0.0528. The shortcut (π/4)s² gives 3.50 mV per volt. The point lies 4.0 nm from the back face, inside the film of 5 nm.

A further question is whether the back face must follow the gate. For the drain it makes no difference. The drain weight is found with all other edges at zero, so it is the same for any fixed potential on the back face. For the gate it matters. If the back face is tied to V_G, the two long edges act together with weight 0.993. If it is tied to V_S, symmetry leaves the front gate half of this, 0.496. In the zero-flux film, the gate weight on the mid-channel line is nowhere below 0.867. A back face at source potential therefore screens the drain at the expense of gate control at this point.

Change 6: shorter gate and doubled permittivity together

Reasoning. Shortening the gate multiplied s by 1.79, and doubling the permittivity multiplied it by 0.508. It is tempting to multiply the two factors, which gives 0.908 and suggests a net gain over the reference. The formula says otherwise. The exponent contains the quotient L/h, so the effects of L and h do not add in it. The reduction of h is worth less when the gate is short, because a change in 1/h is multiplied by L.

The sign follows from L/h itself. It goes from 3.75 to 3.69, a small decrease. The drain must end up slightly stronger than in the reference film, with a predicted factor of 1.05.

Calculation. The map gives s = 0.0698, or 69.8 mV per volt. The factor is 1.05, above one as predicted. To cancel the shorter gate in full, h would have to fall to 6.4 nm.

The answers side by side

The factors compare the drain weight with that of the reference film. Change 5 uses the half-height point, and the other rows use the middle of the back face.

Change | predicted factor | computed factor | drain weight in mV/V
1. Drain voltage raised | unchanged | unchanged | 66.7
2. Gate shortened | 1.80 | 1.79 | 119
3. Permittivity doubled | 0.507 | 0.508 | 33.9
4. Insulator left unscaled | 1.29 | 1.28 | 85.7
5. Back face held fixed | 0.0526 | 0.0528 | 3.52
6. Changes 2 and 3 together | 1.05 | 1.05 | 69.8

For changes 2, 3, 4 and 6, the sign follows from the direction in which L/h moves, and the size follows from the change in a = πL/(4h). Change 1 leaves L/h alone and moves the potential at fixed weight. Change 5 replaces the mirror by an electrode and doubles the exponent.